# Screened-dopant phase shifts and partial-wave convergence of the momentum-transfer cross section

## Result

A carrier of isotropic parabolic mass $m$ scatters elastically from one charged dopant in a medium of permittivity $\varepsilon$ with static screening length $\lambda$. In atomic units its potential energy is $V(r)=-s\,e^{-r/\lambda}/(\varepsilon r)$, with $s=+1$ for attraction and $s=-1$ for repulsion. Define

$$U=2mV=-s\,g\,\frac{e^{-\mu r}}{r},\qquad g=\frac{2m}{\varepsilon},\qquad \mu=\frac1\lambda,\qquad k^2=2mE .$$

With the Riccati functions $\hat\jmath_l(x)=x\,j_l(x)$ and $\hat n_l(x)=x\,y_l(x)$, so that $\hat\jmath_0=\sin x$ and $\hat n_0=-\cos x$, the phase shift $\delta_l=\delta_l(\infty)$ follows from the first-order equation

$$\delta_l'(r)=-\frac{U(r)}{k}\left[\cos\delta_l\,\hat\jmath_l(kr)-\sin\delta_l\,\hat n_l(kr)\right]^2,\qquad \delta_l(0)=0. \tag{1}$$

The momentum-transfer cross section is

$$\sigma_m=\sum_{l=0}^\infty t_l,\qquad t_l=\frac{4\pi}{k^2}(l+1)\sin^2(\delta_l-\delta_{l+1}). \tag{2}$$

At large $l$ the terms fall as $e^{-2l\Theta}$ with $\Theta=2\,\mathrm{arcsinh}(\mu/2k)$. If $S_L$ is the sum of the first $L$ terms, $B_L$ the same sum in the first Born approximation and $\sigma_B$ the complete Born cross section, then

$$C_L=S_L+\sigma_B-B_L \tag{3}$$

converges faster than $S_L$ in the cases computed below.

For independent dopants of density $N$ the momentum relaxation rate at speed $v$ is $Nv\sigma_m$, which is how $\sigma_m$ enters the mobility. The screening length is an input here. Central-cell forces, band anisotropy, multiple scattering and dynamic screening are left out.

## The phase equation

The radial function obeys $u''=[l(l+1)/r^2-k^2+U]u$. Let $c=\cos\delta$, $s_\delta=\sin\delta$, and

$$F=c\,\hat\jmath-s_\delta\hat n,\qquad G=s_\delta\hat\jmath+c\,\hat n,\qquad \tilde F=c\,\hat\jmath'-s_\delta\hat n',\qquad \tilde G=s_\delta\hat\jmath'+c\,\hat n',$$

where a prime on a Riccati function is a derivative with respect to $x=kr$. Two functions $A(r)$ and $\delta(r)$ replace the single function $u$, so two conditions may be imposed: $u=AF$ and $u'=kA\tilde F$. The second says that $u'$ has the form it would have in free space.

Since $\partial F/\partial\delta=-G$, differentiating $u=AF$ gives $u'=A'F-A\delta'G+kA\tilde F$. Consistency requires

$$A'F=A\delta'G. \tag{4}$$

Differentiating $u'=kA\tilde F$, and using $\hat\jmath''=[l(l+1)/x^2-1]\hat\jmath$ and the same for $\hat n$, gives

$$u''=k(A'\tilde F-A\delta'\tilde G)+\left[\frac{l(l+1)}{r^2}-k^2\right]AF .$$

Comparison with the radial equation leaves $k(A'\tilde F-A\delta'\tilde G)=UAF$. Multiply by $F$ and insert (4):

$$kA\delta'(G\tilde F-F\tilde G)=UAF^2 .$$

In $G\tilde F-F\tilde G$ the products $\hat\jmath\hat\jmath'$ and $\hat n\hat n'$ cancel, and $c^2+s_\delta^2=1$ leaves $\hat n\hat\jmath'-\hat\jmath\hat n'$. This Wronskian is constant, because both functions obey the same equation without a first derivative. For $l=0$ it is $-\cos^2x-\sin^2x=-1$, and the small-$x$ forms $\hat\jmath_l\simeq x^{l+1}/(2l+1)!!$ and $\hat n_l\simeq-(2l-1)!!\,x^{-l}$ give $-1$ for every $l$. Hence $-k\delta'=UF^2$, which is (1).

The condition $\delta(0)=0$ selects the regular solution. Far out $\hat\jmath_l\to\sin(x-l\pi/2)$ and $\hat n_l\to-\cos(x-l\pi/2)$, so $u\to A\sin(kr-l\pi/2+\delta_l)$. If the potential is cut off at $R$, the phase stops changing there; $\delta_l(R)$ is thus the phase shift of the truncated potential. Equation (1) also shows that attraction never lowers the phase and repulsion never raises it.

The integration gives an absolute phase, not one modulo $\pi$. At a node of $u$, $F=0$ and $\delta'=0$, while the node curves $\arctan(\hat\jmath/\hat n)+n\pi$ fall with slope $-k/(\hat\jmath^2+\hat n^2)$. The phase therefore crosses one more curve at each node. As $k\to0$ these curves approach multiples of $\pi$ at any fixed radius, and away from a threshold $\delta_l$ tends to $\pi$ times the number of nodes of the zero-energy solution. By the oscillation theorem this is the number of bound states with that $l$.

## From phases to momentum transfer

Write $a_l=e^{i\delta_l}\sin\delta_l$, $\xi=\cos\theta$ and $f=k^{-1}\sum_l(2l+1)a_lP_l(\xi)$. The definition is

$$\sigma_m=2\pi\int_{-1}^{1}(1-\xi)|f|^2\,d\xi .$$

Orthogonality gives $\int P_l^2\,d\xi=2/(2l+1)$. The recurrence $(2l+1)\xi P_l=(l+1)P_{l+1}+lP_{l-1}$ then gives

$$\int_{-1}^1\xi P_lP_{l+1}\,d\xi=\frac{2(l+1)}{(2l+1)(2l+3)} .$$

Each neighbouring pair occurs twice in $|f|^2$, so

$$\sigma_m=\frac{4\pi}{k^2}\left[\sum_l(2l+1)|a_l|^2-2\sum_l(l+1)\,\mathrm{Re}(a_l^*a_{l+1})\right].$$

Split $2l+1=(l+1)+l$ and shift the index in the second part: $\sum_l l|a_l|^2=\sum_l(l+1)|a_{l+1}|^2$. The bracket becomes $\sum_l(l+1)|a_l-a_{l+1}|^2$. Because $a_l=(e^{2i\delta_l}-1)/2i$,

$$|a_l-a_{l+1}|=\tfrac12\left|e^{2i\delta_l}-e^{2i\delta_{l+1}}\right|=|\sin(\delta_l-\delta_{l+1})| ,$$

which proves (2). The sum $S_L$ needs the $L+1$ phases $\delta_0,\dots,\delta_L$. A term vanishes whenever neighbouring phases differ by a multiple of $\pi$, so one small term is no reason to stop.

## The Born tail

For small phases the bracket in (1) reduces to $\hat\jmath_l$, and

$$\delta_l^B=-\frac1k\int_0^\infty U\hat\jmath_l^2\,dr=s\,g\,k\int_0^\infty r\,j_l^2(kr)e^{-\mu r}dr .$$

The addition theorem $\sin(qr)/(qr)=\sum_l(2l+1)j_l^2(kr)P_l(\xi)$, with $q^2=2k^2(1-\xi)$, gives $j_l^2=\frac12\int P_l(\xi)\sin(qr)/(qr)\,d\xi$. The radial integral is elementary:

$$\int_0^\infty e^{-\mu r}\frac{\sin qr}{q}\,dr=\frac1{q^2+\mu^2}=\frac{1}{2k^2(z-\xi)},\qquad z=1+\frac{\mu^2}{2k^2}.$$

With $Q_l(z)=\frac12\int_{-1}^{1}P_l(\xi)/(z-\xi)\,d\xi$, the Legendre function of the second kind,

$$\delta_l^B=s\,\frac{g}{2k}\,Q_l(z). \tag{5}$$

The same two formulas sum the Born amplitude, in which $a_l$ is replaced by $\delta_l^B$, to $f_B=s\,g/(q^2+\mu^2)$. Put $w=1-\xi$ and then $y=2k^2w+\mu^2$:

$$\sigma_B=2\pi g^2\int_0^2\frac{w\,dw}{(2k^2w+\mu^2)^2}=\frac{\pi g^2}{2k^4}\int_{\mu^2}^{\mu^2+4k^2}\frac{y-\mu^2}{y^2}\,dy .$$

With $b=4k^2\lambda^2$ this is

$$\sigma_B=\frac{\pi g^2}{2k^4}\left[\ln(1+b)-\frac{b}{1+b}\right]. \tag{6}$$

It does not depend on $s$. The derivation of (2) up to $|a_l-a_{l+1}|^2$ holds for any amplitudes, so the Born terms are $t_l^B=(4\pi/k^2)(l+1)(\delta_l^B-\delta_{l+1}^B)^2$ and they add up to (6).

### Rate of convergence

Insert $P_l=(2^ll!)^{-1}d^l(\xi^2-1)^l/d\xi^l$ into $Q_l$ and integrate by parts $l$ times. The boundary terms vanish, and

$$Q_l(z)=\frac12\int_{-1}^1\left[\frac{1-\xi^2}{2(z-\xi)}\right]^l\frac{d\xi}{z-\xi}.$$

Let $z=\cosh\Theta$. The bracket is largest where $\xi^2-2z\xi+1=0$, at $\xi_0=e^{-\Theta}$, and its value there is also $e^{-\Theta}$. The second derivative of its logarithm is $-2/(1-\xi_0^2)$. Laplace's method, with $1/(z-\xi_0)=2\xi_0/(1-\xi_0^2)$, gives

$$Q_l\simeq e^{-(l+1)\Theta}\sqrt{\frac{\pi}{l(1-e^{-2\Theta})}} .$$

To leading order $Q_l-Q_{l+1}\simeq(1-e^{-\Theta})Q_l$. In $t_l^B$ the factor $l+1$ cancels the $1/l$ from the square, which leaves $t_l^B\propto e^{-2l\Theta}$. The tail is a geometric series and falls at the same rate. From $\cosh\Theta-1=2\sinh^2(\Theta/2)=\mu^2/2k^2$ follows $\Theta=2\,\mathrm{arcsinh}(\mu/2k)$.

For $k\lambda\gg1$, $2\Theta\simeq2/(k\lambda)$, so the number of waves grows in proportion to $k\lambda$. For $k\lambda\ll1$, $\Theta\simeq2\ln(1/k\lambda)$; each further Born term is smaller by a factor of order $(k\lambda)^4$. The true $s$ term usually dominates as well, but this sets in only at lower energy when the $s$-wave scattering length is small compared with its Born value. The attractive dopant of the worked example is such a case: at $10^{-4}$ eV, where $k\lambda=0.14$, the second term is still 19% of the first. Without screening $\Theta=0$ and (6) diverges logarithmically, so the method needs a finite $\lambda$.

### Why the Born tail can replace the true one

To second order the squared bracket in (1) is $\hat\jmath^2-2\delta\hat\jmath\hat n$. The correction to the Born phase is therefore

$$\delta_l^{(2)}=\frac2k\int_0^\infty U\,\hat\jmath_l\hat n_l\,\delta_l^{(1)}(r)\,dr,\qquad \delta_l^{(1)}(r)=-\frac1k\int_0^rU\hat\jmath_l^2\,dr' .$$

Here $U\delta_l^{(1)}$ is negative for either sign of the charge, and $\hat\jmath_l\hat n_l$ is negative throughout the centrifugal barrier. How much of the integral the barrier supplies depends on $k\lambda$ as well as on $l$. In the example below, at $10^{-4}$ eV, it is nearly all of it already for $l=1$. At 0.05 eV it is about half for $l=4$ to 20, and the net contribution from larger radii has the same sign. At large $l$ the correction is thus positive in both cases: it increases an attractive phase and reduces the magnitude of a repulsive one. For $l\gg k\lambda$ the radii $r\sim\lambda$ lie deep in the barrier, where $\hat\jmath_l\hat n_l\simeq-x/(2l+1)$. Since also $|\delta_l^{(1)}(r)|\le|\delta_l^B|$, its relative size is at most about $2g\lambda/(2l+1)$, which tends to zero. The error of (3) is $\sigma_m-C_L=\sum_{l\ge L}(t_l-t_l^B)$. This is an asymptotic argument, not a strict bound at a given $L$.

## Algorithm and its numerical errors

1. Choose $l_{\max}$ from $2\Theta$ and integrate (1) for $l=0,\dots,l_{\max}$.
2. Form $S_L$ from (2) and $B_L$ from (5).
3. Evaluate $C_L$ and compare both sums over a range of $L$.

**Barrier.** For $l\ge1$, $\hat n_l$ diverges at the origin. The potential is therefore dropped inside the barrier up to the point $x_0$ where $\hat\jmath_l=\eta=10^{-8}$. For $l\ge1$, $\hat\jmath_l$ is convex there and vanishes at the origin, so $\hat\jmath_l\le\eta x/x_0$. The omitted first-order phase is at most $(g/k)\int_0^{x_0}\hat\jmath_l^2\,dx/x\le g\eta^2/2k$. For $l=0$, $\sin x\le x$ and $x_0\simeq\eta$ give the same size.

A small phase error $e$ evolves as $e'=(2U/k)FG\,e$. In the barrier $FG\simeq\hat\jmath_l\hat n_l\simeq-kr/(2l+1)$, so the large $\hat n_l$ is compensated by the small $\hat\jmath_l$, and in this approximation the error grows there by no more than $\exp[2g\lambda/(2l+1)]$. A slow carrier under attraction can exceed the estimate: at $10^{-4}$ eV in the example below, the factor for $l=1$ is 44 instead of 23.

**Step length.** The map $r=t^2/(t+1/k)$ crowds points near the origin, where $U$ varies as $1/r$. Fourth-order Runge–Kutta steps are taken in $t$, with length $0.02/k$ at 0.05 eV. If the error is $Kh^4$, doubling the step changes the phase by $15Kh^4$. The largest observed change is $3.6\times10^{-7}$ rad, which suggests an error of $2.4\times10^{-8}$ rad. Direct integration of the radial equation, for selected waves at both energies below, differs by at most $2.4\times10^{-8}$ in the sine of the phase difference.

**Outer radius.** At 0.05 and 0.2 eV the integration ends at $30\lambda$. There $F^2$ is of order one, and the missing phase is of order $(g/k)e^{-30}/30$, far below the step error.

## Worked example

Take a model semiconductor with $m=0.3$ electron masses, $\varepsilon=12$ and $\lambda=50$ Å. The effective Bohr radius $\varepsilon/m$ is 21.167 Å, so $g=2/21.167=0.09449$ Å$^{-1}$. Diagonalization finds one bound $s$ state, at $-0.0105$ eV, and no $p$ state. At $10^{-4}$ eV the integrated phases are $\delta_0=1.015\pi$ and $\delta_1=0.004\pi$, as the node argument requires up to a finite-energy offset.

At $E=0.05$ eV, $k=0.062746$ Å$^{-1}$ and $k\lambda=3.137$. The attractive $s$ phase accumulates unevenly: 0.459 rad at 10 Å, 1.191 at 25 Å, 1.303 at 50 Å and 1.452 at 100 Å. The slow stretch follows from (1), which for $l=0$ reads $\delta_0'=-(U/k)\sin^2(kr+\delta_0)$. The argument is 2.76 at 25 Å and 4.44 at 50 Å, so it passes through $\pi$, a node of $u$, in between.

The final phases in radians are:

| $l$ | attractive | repulsive | Born, attractive |
|---|---|---|---|
| 0 | 1.4925 | −1.1567 | 1.3922 |
| 1 | 0.7863 | −0.6371 | 0.7100 |
| 2 | 0.4581 | −0.3922 | 0.4230 |
| 3 | 0.2836 | −0.2533 | 0.2675 |
| 4 | 0.1822 | −0.1678 | 0.1746 |
| 8 | 0.03723 | −0.03638 | 0.03680 |

The magnitudes lie on the two sides of the Born value predicted above. The attractive excess is 4.3% at $l=4$, 1.2% at $l=8$ and 0.3% at $l=12$, an exponential fall, by about 0.32 per wave in the exponent. The $1/l$ of the estimate is only a loose upper bound. The second-order phase contains the potential twice and decays like (5) with $\mu$ replaced by $2\mu$, so its ratio to the Born phase falls roughly as $e^{-l(\Theta_2-\Theta)}$ with $\Theta_2=2\,\mathrm{arcsinh}(\mu/k)$; here $\Theta_2-\Theta=0.31$.

### The sum with four terms

For attraction the first four values of $(l+1)\sin^2(\delta_l-\delta_{l+1})$ are 0.4211, 0.2078, 0.0905 and 0.0410, with sum 0.7603. The prefactor is $4\pi/k^2=3192$ Å$^2$, so $S_4=2427$ Å$^2$. The Born values are 0.4654, 0.1647, 0.0726 and 0.0345, so $B_4=0.7372\times3192=2353$ Å$^2$.

In (6), $b=39.37$ and the bracket is $3.698-0.975=2.723$, which gives $\sigma_B=2463$ Å$^2$. Hence $C_4=2427+2463-2353=2537$ Å$^2$. The reference, 40 terms completed by the Born tail, is 2549 Å$^2$. Four plain terms miss 4.8% of it, and the completed sum misses 0.5%.

### Convergence

The missing part relative to the reference, at 0.05 eV, is:

| $L$ | attr. $S_L$ | attr. $C_L$ | rep. $S_L$ | rep. $C_L$ |
|---|---|---|---|---|
| 2 | 2.1e-1 | 3.5e-2 | 2.45e-1 | −4.9e-2 |
| 4 | 4.8e-2 | 4.6e-3 | 6.5e-2 | −6.6e-3 |
| 8 | 3.1e-3 | 8.9e-5 | 4.9e-3 | −1.4e-4 |
| 12 | 2.3e-4 | 1.9e-6 | 3.7e-4 | −3.1e-6 |

A negative entry means that the completed sum is too large, because the Born tail overestimates the repulsive one. Between $L=20$ and $L=28$ the plain tail decays by 0.638 per wave in the exponent for both signs. The predicted $2\Theta$ is 0.635, and the test allowed a 3% difference.

A relative error of $10^{-3}$ needs 10 plain terms for attraction and 11 for repulsion, or 6 completed terms for either. At 0.2 eV, where $k\lambda$ has doubled to 6.27, the plain numbers rise to 19 and 20, close to the expected proportionality, and the completed ones to 8 and 9. All these errors measure the convergence of the sum alone, not the accuracy of the model.

### What the sign of the charge does

| $E$ (eV) | Born (Å$^2$) | attractive (Å$^2$) | repulsive (Å$^2$) |
|---|---|---|---|
| 0.05 | 2463 | 2549 | 1539 |
| 0.2 | 230 | 236 | 198 |

At 0.05 eV the attractive result is within 4% of Born, but the terms listed above show a cancellation: the $l=0$ term is smaller than its Born value and the next three are larger. For repulsion the first two are 0.2465 and 0.1176, both well below Born, and the cross section is 0.62 of $\sigma_B$. For independent dopants at equal density and screening, the repulsive one therefore gives a relaxation time $2549/1539=1.66$ times as long at this energy. This is a single-centre, single-energy ratio, not a mobility ratio. If $\lambda=50$ Å is the Debye length of an uncompensated sample at 300 K, the density is about $7\times10^{17}$ cm$^{-3}$ and the mean spacing about 110 Å, only about $2\lambda$, so the screened potentials overlap and independent scattering is marginal.

Convergence over partial waves and validity of the Born approximation are thus separate questions: the partial-wave sum of the first Born approximation also converges, but for the repulsive dopant at 0.05 eV it converges to a value 60% too high. When the coupling $g$ is reduced a thousandfold, the phase-shift result agrees with (6) to 0.03%. The program also checks the partial-wave sum (2) against angular quadrature, Born phases against radial quadrature, and (6) against the sum of its partial-wave terms.

## Computed values

```
mass 0.3 electron masses, permittivity 12.0, lambda 50.0 angstrom
effective Bohr radius = 21.167 angstrom
bound states l=0, l=1: 1, 0; ground level = -0.01054 eV
at E = 0.0001 eV: delta_0/pi = 1.0151, delta_1/pi = 0.003571
E = 0.05 eV: k = 0.062746 1/angstrom, k*lambda = 3.1373
accumulated attractive delta_0(r), E = 0.05 eV:
  r = 10 angstrom: 0.4590 rad
  r = 25 angstrom: 1.1913 rad
  r = 50 angstrom: 1.3029 rad
  r = 100 angstrom: 1.4522 rad
  r = 200 angstrom: 1.4894 rad
phases at E = 0.05 eV (rad): l, attractive, repulsive, Born for attraction
   0 1.492460 -1.156670 1.392203
   1 0.786334 -0.637127 0.709997
   2 0.458129 -0.392217 0.422995
   3 0.283575 -0.253270 0.267474
   4 0.182159 -0.167799 0.174611
   8 0.037228 -0.036380 0.036796
  12 0.008658 -0.008601 0.008629
  20 0.000538 -0.000537 0.000538
largest phase change on step doubling = 3.6e-07 rad
largest gap to radial integration = 2.4e-08 (sine of difference)
same gap for potential cut near lambda = 2.5e-08
relative gap, wave sum to angular quadrature = 3.1e-15
weak dopant (g/1000): sigma/Born = 1.000338
E = 0.05 eV, k*lambda = 3.1373: Born sigma = 2463.47 angstrom^2
  attractive: sigma = 2549.21 angstrom^2, ratio to Born = 1.0348
    terms for error 1e-3: plain 10, completed 6
  repulsive: sigma = 1539.06 angstrom^2, ratio to Born = 0.6248
    terms for error 1e-3: plain 11, completed 6
E = 0.2 eV, k*lambda = 6.2746: Born sigma = 230.25 angstrom^2
  attractive: sigma = 236.41 angstrom^2, ratio to Born = 1.0267
    terms for error 1e-3: plain 19, completed 8
  repulsive: sigma = 198.35 angstrom^2, ratio to Born = 0.8615
    terms for error 1e-3: plain 20, completed 9
relative missing part, E = 0.05 eV: L, attractive plain, completed; repulsive plain, completed
   2 2.13e-01 3.52e-02; 2.45e-01 -4.88e-02
   4 4.80e-02 4.64e-03; 6.51e-02 -6.62e-03
   8 3.12e-03 8.93e-05; 4.89e-03 -1.41e-04
  12 2.29e-04 1.88e-06; 3.72e-04 -3.06e-06
  16 1.74e-05 4.08e-08; 2.86e-05 -6.72e-08
  20 1.34e-06 8.97e-10; 2.22e-06 -1.48e-09
tail decay per wave: predicted 0.6348, attractive 0.6381, repulsive 0.6379
```
